# Transverse field from unequal valley heating in cubic semiconductors: a program that tests the result

```python
# Sasaki-Shibuya effect: transverse field of a cubic many-valley semiconductor.
# Result under test: with current along unit vector l and open sides, to leading order
#   E_t/E_l = (lam+gam)(2 e tau/(3 k T_L)) (Delta^2/mu0) q E_l^2 [sum l_a^3 e_a]_transverse,
# q = 1/3 for <100> valleys, -2/9 for <111> valleys; zero along 100 and 111.
# mu_l, mu_t: valley mobilities along/across its axis; Delta = mu_l - mu_t;
# mu0 = (2 mu_t + mu_l)/3; tau: energy relaxation time; T_L: lattice temperature;
# gam = -dln(mobility)/dlnT; lam = dln(intervalley rate)/dlnT. SI units inside.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, root
from scipy.special import k0, k1

e, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
KV_CM = 1e5                       # V/m in one kV/cm
X_AXES = np.eye(3)
L_AXES = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / np.sqrt(3)

# rough typical parameters of n-type 3C-SiC
M_LONG, M_TRANS = 0.68, 0.25      # masses in electron masses
MU0, TAU_E = 0.07, 0.15e-12       # m^2/Vs, s
PHONON = 0.080 * e                # intervalley phonon energy, J
COUPLING = 5e10 * e               # intervalley deformation potential, J/m
DENSITY = 3.2e3                   # kg/m^3
M_DOS = (M_LONG * M_TRANS**2)**(1 / 3) * m0
RATE_C = COUPLING**2 * M_DOS**1.5 / (np.sqrt(2) * np.pi * DENSITY * hbar**2 * PHONON)


class Semiconductor:
    def __init__(self, axes=X_AXES, T_L=300.0, mu0=MU0, ratio=M_TRANS / M_LONG,
                 gam=1.0, mode="full"):
        self.axes, self.T_L, self.mu0, self.gam, self.mode = axes, T_L, mu0, gam, mode
        self.mu_t = 3 * mu0 / (2 + ratio)
        self.delta = (ratio - 1) * self.mu_t
        self.heat = 2 * e * TAU_E / (3 * kB * T_L)
        self.phonons = 1 / np.expm1(PHONON / (kB * T_L))

    def rate(self, T):
        """Mean rate from one valley to one other valley."""
        z = PHONON / (2 * kB * T)
        return (RATE_C * PHONON / np.sqrt(np.pi * kB * T) * k1(z)
                * (self.phonons * np.exp(z) + (self.phonons + 1) * np.exp(-z)))

    def temperatures(self, field):
        a = self.heat * (self.mu_t * field @ field + self.delta * (self.axes @ field)**2)
        if self.gam == 1.0:
            t = 0.5 * (1 + np.sqrt(1 + 4 * a))
        else:
            t = np.array([brentq(lambda x: x**self.gam * (x - 1) - b, 1, 1 + b,
                                 xtol=1e-14, rtol=1e-14) for b in a])
        if self.mode == "exchange":   # electrons carry their energy between valleys
            def balance(x):
                w = self.rate(x * self.T_L)
                return a * x**-self.gam - (x - 1) + TAU_E * w * (x.sum() - len(x) * x)
            t = root(balance, t, tol=1e-13).x
            assert np.max(np.abs(balance(t))) < 1e-11
        if self.mode == "common":     # all valleys forced to one temperature
            t = np.full(len(t), t.mean())
        return t * self.T_L

    def occupation(self, field):
        T = self.temperatures(field)
        n = 1 / self.rate(T)
        n = n / n.sum()
        g = (self.T_L / T)**self.gam
        if self.mode == "mobility only":
            n = np.full(len(n), 1 / len(n))
        if self.mode == "repopulation only":
            g = np.ones(len(g))
        return n, g

    def velocity(self, field):
        """Current density divided by (charge density), along the field for isotropy."""
        n, g = self.occupation(field)
        s = n * g
        return self.mu_t * s.sum() * field + self.delta * (s * (self.axes @ field)) @ self.axes

    def slope(self, field):
        h = 1e-4 * np.linalg.norm(field)
        return np.array([(self.velocity(field + h * u) - self.velocity(field - h * u))
                         / (2 * h) for u in np.eye(3)]).T


def frame(direction):
    l = np.array(direction, float)
    l = l / np.linalg.norm(l)
    t1 = np.cross([0, 0, 1.0], l)
    t1 = t1 / np.linalg.norm(t1)
    return l, t1, np.cross(l, t1)


def transverse(model, direction, E_l, guess=(0.06, -0.04)):
    """Both transverse field components over E_l, from zero transverse current."""
    l, t1, t2 = frame(direction)

    def leak(x):
        v = model.velocity(E_l * (l + x[0] * t1 + x[1] * t2))
        return np.array([v @ t1, v @ t2]) / (model.mu0 * E_l)
    x = root(leak, guess, tol=1e-13).x
    assert np.max(np.abs(leak(x))) < 1e-9
    return x


def in_plane(deg):
    return (np.cos(np.radians(deg)), np.sin(np.radians(deg)), 0.0)


sic = Semiconductor()

# intervalley rate: closed form against quadrature over a Maxwellian
def rate_by_quadrature(T):
    b = PHONON / (kB * T)
    absorb = quad(lambda x: np.sqrt(x * (x + 1)) * np.exp(-b * x), 0, 60 / b)[0]
    emit = quad(lambda x: np.sqrt(x * (x - 1)) * np.exp(-b * x), 1, 1 + 60 / b)[0]
    return (RATE_C * np.sqrt(PHONON) * 2 / np.sqrt(np.pi) * b**1.5
            * (sic.phonons * absorb + (sic.phonons + 1) * emit))
for T in (300.0, 450.0, 900.0):
    assert abs(rate_by_quadrature(T) / sic.rate(T) - 1) < 1e-6
z_L = PHONON / (2 * kB * 300.0)
lam = 0.5 + z_L * k0(z_L) / k1(z_L)
lam_numeric = np.log(rate_by_quadrature(303.0) / rate_by_quadrature(297.0)) / np.log(303 / 297)
assert abs(lam_numeric / lam - 1) < 2e-3

# leading law against the full nonlinear solution at weak field, both valley sets
E_weak = 0.2 * KV_CM
for axes, q in ((X_AXES, 1 / 3), (L_AXES, -2 / 9)):
    for gam in (1.0, 0.5):
        for direction in ((1, 2, 4), in_plane(22.5)):
            s = Semiconductor(axes, gam=gam)
            l, t1, t2 = frame(direction)
            law = ((lam + gam) * s.heat * s.delta**2 / s.mu0 * q * E_weak**2
                   * np.array([l**3 @ t1, l**3 @ t2]))
            found = transverse(s, direction, E_weak)
            assert np.linalg.norm(found - law) < 3e-3 * np.linalg.norm(law)

def leading(E_l, deg):
    return -(lam + 1) * sic.heat * sic.delta**2 / sic.mu0 * E_l**2 * np.sin(np.radians(4 * deg)) / 12

# causes: common temperature gives nothing; the two parts stand as lam : gam
assert np.max(np.abs(transverse(Semiconductor(mode="common"), (1, 2, 4), 20 * KV_CM))) < 1e-9
weak_parts = [transverse(Semiconductor(mode=m), in_plane(22.5), E_weak)[0]
              for m in ("repopulation only", "mobility only")]
assert abs(weak_parts[0] / weak_parts[1] / lam - 1) < 3e-3
# energy carried between valleys weakens the leading law by 1/(1 + 3 w tau)
w_L = sic.rate(300.0)
weak_exchange = transverse(Semiconductor(mode="exchange"), in_plane(22.5), E_weak)[0]
weak_plain = transverse(sic, in_plane(22.5), E_weak)[0]
assert abs(weak_exchange / weak_plain * (1 + 3 * w_L * TAU_E) - 1) < 2e-3

# worked example, checked by time evolution of the balance equations
E_l, angle = 20 * KV_CM, 22.5
l, t1, t2 = frame(in_plane(angle))
tilt = transverse(sic, l, E_l)
assert abs(tilt[1]) < 1e-9
field = E_l * (l + tilt[0] * t1)
T_val = sic.temperatures(field)
n_val, g_val = sic.occupation(field)
drive = np.array([field @ (sic.mu_t * np.eye(3) + sic.delta * np.outer(a, a)) @ field
                  for a in X_AXES])

def evolve(time_ps, y):
    n, T = y[:3], y[3:] * 300.0
    flow = n * sic.rate(T)
    dn = flow.sum() - 3 * flow
    dT = 2 * e / (3 * kB) * drive * 300.0 / T - (T - 300.0) / TAU_E
    return np.concatenate([dn, dT / 300.0]) * 1e-12
late = solve_ivp(evolve, (0, 400), [1 / 3] * 3 + [1.0] * 3, method="LSODA",
                 rtol=1e-9, atol=1e-11).y[:, -1]
assert np.allclose(late[:3], n_val, rtol=1e-5)
assert np.allclose(late[3:] * 300, T_val, rtol=1e-5)
share = late[:3] / late[3:]
share = share / share.sum()
c, s_ = np.cos(np.radians(angle)), np.sin(np.radians(angle))
closed = (sic.delta * (share[0] - share[1]) * s_ * c
          / (sic.mu_t + sic.delta * (share[0] * s_**2 + share[1] * c**2)))
assert abs(closed / tilt[0] - 1) < 1e-4

# symmetry: dimension of the vectors left fixed by all operations that fix E
groups = {"T": [], "Th": [], "Td": [], "O": [], "Oh": []}
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.diag(signs) @ np.eye(3)[list(perm)]
        even = np.linalg.det(np.eye(3)[list(perm)]) > 0
        positive = np.prod(signs) > 0
        groups["Oh"].append(R)
        if np.linalg.det(R) > 0:
            groups["O"].append(R)
        if positive:
            groups["Td"].append(R)
        if even:
            groups["Th"].append(R)
        if even and positive:
            groups["T"].append(R)
fixed = {}
for name, ops in groups.items():
    for d in ((1, 0, 0), (1, 1, 1), (1, 1, 0)):
        keep = [R for R in ops if np.allclose(R @ np.array(d), d)]
        fixed[name, d] = int(round(np.trace(sum(keep) / len(keep))))
    assert fixed[name, (1, 0, 0)] == 1 and fixed[name, (1, 1, 1)] == 1
assert fixed["O", (1, 1, 0)] == 1 and fixed["Oh", (1, 1, 0)] == 1
assert min(fixed[g, (1, 1, 0)] for g in ("T", "Th", "Td")) > 1
zeros = {}
for axes in (X_AXES, L_AXES):
    s = Semiconductor(axes)
    for R in groups["Oh"]:
        assert np.allclose(s.velocity(R @ field), R @ s.velocity(field), rtol=1e-10, atol=1e-6)
    for d in ((1, 0, 0), (1, 1, 1), (1, 1, 0)):
        zeros[d] = max(zeros.get(d, 0), np.max(np.abs(transverse(s, d, E_l))))
assert max(zeros.values()) < 1e-8 < abs(tilt[0])

# one field per current: positive differential mobility on a grid of the cubic wedge
smallest = np.inf
for E in np.linspace(1, 32, 12) * KV_CM:
    for u in np.linspace(0, 1, 7):
        for v in np.linspace(0, 1, 7):
            d = np.array([1, u, u * v])
            S = sic.slope(E * d / np.linalg.norm(d))
            smallest = min(smallest, np.linalg.eigvalsh((S + S.T) / 2)[0])
assert smallest > 0

# transverse differential mobility along 111 and 100, formula against differences
def stability_111(model, E):
    T = model.temperatures(E * np.ones(3) / np.sqrt(3))[0]
    t = T / model.T_L
    dlnw = np.log(model.rate(T * 1.0001) / model.rate(T * 0.9999)) / np.log(1.0001 / 0.9999)
    return 1 - 2 / 9 * (model.delta / model.mu0)**2 * (dlnw + 1) * (t - 1) / (2 * t - 1)
cold = Semiconductor(T_L=40.0, ratio=0.1)
E_cold = np.sqrt(2 / (cold.heat * cold.mu0))     # doubles the electron temperature
l111 = np.ones(3) / np.sqrt(3)
side = np.array([2, -1, -1]) / np.sqrt(6)
for s, E in ((sic, E_l), (cold, E_cold)):
    g = s.occupation(E * l111)[1][0]
    numeric = side @ s.slope(E * l111) @ side / (g * s.mu0)
    assert abs(numeric - stability_111(s, E)) < 1e-4
n100, g100 = sic.occupation(np.array([E_l, 0, 0]))
assert abs(sic.slope(np.array([E_l, 0, 0]))[1, 1]
           / (sic.mu_t * (n100 * g100).sum() + sic.delta * n100[1] * g100[1]) - 1) < 1e-5
assert stability_111(cold, E_cold) < 0 < stability_111(sic, E_l)
spont = brentq(lambda x: cold.velocity(E_cold * (l111 + x * side)) @ side, 1e-3, 50)
v = cold.velocity(E_cold * (l111 + spont * side))
assert np.linalg.norm(np.cross(v, l111)) < 1e-8 * np.linalg.norm(v) and spont > 2e-3

# saturation speed along 111
v_sat = np.sqrt(3 * kB * 300.0 * MU0 / (2 * e * TAU_E))
assert abs(np.linalg.norm(sic.velocity(1e9 * l111)) / v_sat - 1) < 5e-3

# output
def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())

def trio(x, form):
    return ", ".join(format(y, form) for y in x)

print("n-type 3C-SiC, rough parameters, lattice at 300 K")
print(f"masses long., trans.: {M_LONG}, {M_TRANS} m_e; phonon {PHONON/e*1e3:.0f} meV")
print(f"intervalley coupling {COUPLING/e/100:.1e} eV/cm; mass density {DENSITY/1e3:.1f} g/cm3")
print(f"mu0, mu_t, mu_l: {trio(np.array([MU0, sic.mu_t, sic.mu_t+sic.delta])*1e4, '.1f')} cm2/Vs")
show("energy relaxation time", TAU_E * 1e12, "ps")
show("low-field momentum relaxation time", sic.mu_t * M_TRANS * m0 / e * 1e12, "ps")
show("saturation speed along 111", v_sat * 100, "cm/s", ".3e")
show("intervalley rate at 300 K to one other valley", w_L, "1/s", ".3e")
show("lambda at 300 K (gamma = 1)", lam)
show("heating parameter 2 e tau mu0 E^2/(3 k T_L) at 20 kV/cm", sic.heat * MU0 * E_l**2)
print("Example: 20 kV/cm along current, 22.5 deg from [100] in (001)")
print(f"valley temperatures x, y, z: {trio(T_val, '.1f')} K")
print(f"valley populations x, y, z: {trio(n_val, '.4f')}")
print(f"conduction shares nu x, y, z: {trio(share, '.4f')}")
show("E_t/E_l", tilt[0], "", ".5f")
show("E_t", tilt[0] * E_l / KV_CM, "kV/cm")
show("angle of total field from current", np.degrees(np.arctan(tilt[0])), "deg")
show("transverse voltage across 10 um", abs(tilt[0]) * E_l * 1e-5, "V")
speed = sic.velocity(field) @ l
show("drift speed", speed * 100, "cm/s", ".3e")
for m in ("repopulation only", "mobility only"):
    show(f"E_t/E_l, {m}", transverse(Semiconductor(mode=m), l, E_l)[0], "", ".5f")
for E in (2, 5, 10, 20, 30):
    x = transverse(sic, l, E * KV_CM)[0]
    print(f"E_l {E} kV/cm: E_t/E_l full {x:.5f}, leading law {leading(E*KV_CM, angle):.5f}")
for deg in (10, 35):
    show(f"E_t/E_l at {deg} deg, 20 kV/cm", transverse(sic, in_plane(deg), E_l)[0], "", ".5f")
show("same angle 22.5 deg, <111> valleys, E_t/E_l",
     transverse(Semiconductor(L_AXES), l, E_l)[0], "", ".5f")
print(f"E along 100, 20 kV/cm, T x,y,z: {trio(sic.temperatures(np.array([E_l,0,0])), '.1f')} K")
print(f"E along 111, 20 kV/cm, T x,y,z: {trio(sic.temperatures(E_l*l111), '.1f')} K")
show("largest |E_t/E_l| along 100, 111, 110 below 1e-8", float(max(zeros.values())), "", ".0e")
for d in ((1, 0, 0), (1, 1, 1), (1, 1, 0)):
    print(f"fixed dimensions, E along {d}: " + ", ".join(f"{g} {fixed[g, d]}" for g in groups))
show("smallest differential mobility up to 32 kV/cm", smallest * 1e4, "cm2/Vs")
show("111 stability factor, SiC at 20 kV/cm", stability_111(sic, E_l))
print(f"Cold model: 40 K, mu_l/mu_t 0.1, E_l {E_cold/KV_CM:.2f} kV/cm along 111")
print(f"its stability factor {stability_111(cold, E_cold):.3f}, spontaneous E_t/E_l {spont:.3f}")
print("Neglected effects at the example's numbers")
hot450 = Semiconductor(T_L=450.0, mu0=MU0 * 1.5**-1.5)
for label, s in (("energy carried between valleys", Semiconductor(mode="exchange")),
                 ("mobility as T^-1/2", Semiconductor(gam=0.5)),
                 ("mu_l/mu_t raised by 20 %", Semiconductor(ratio=1.2 * M_TRANS / M_LONG)),
                 ("lattice at 450 K, mu0 as T_L^-1.5", hot450)):
    show(f"E_t/E_l with {label}", transverse(s, l, E_l)[0], "", ".5f")
masses = m0 * (M_TRANS * np.ones((3, 3)) + (M_LONG - M_TRANS) * np.eye(3))
v_val = g_val[:, None] * (sic.mu_t * np.ones((3, 3)) + sic.delta * np.eye(3)) * field
drift = 0.5 * (masses * v_val**2).sum(axis=1) / (1.5 * kB * T_val)
show("largest drift energy / thermal energy", drift.max())
alpha, carriers = 0.3, 1e22       # 1/eV (rough), 1/m^3
show("mass change 2 alpha <energy>, alpha 0.3/eV", 2 * alpha * 1.5 * kB * T_val.max() / e)
N_c = 2 * (M_DOS * kB * 300.0 / (2 * np.pi * hbar**2))**1.5
show("degeneracy n/(3 N_c), n = 1e16 cm-3", carriers / (3 * N_c), "", ".2e")
warming = carriers * e * speed * E_l * 10e-9 / 2.2e6
show("lattice warming in a 10 ns pulse (2.2 J/cm3K)", warming, "K")
layer = np.sqrt(MU0 * kB * 300.0 / e / (3 * sic.rate(T_val.mean())))
show("surface layer of altered valley populations", layer * 1e9, "nm")
show("field / rough breakdown field 1.5 MV/cm", np.linalg.norm(field) / 1.5e8)
zener = 4 * np.sqrt(2 * M_TRANS * m0) * (2.4 * e)**1.5 / (3 * e * hbar * np.linalg.norm(field))
show("band-to-band tunnelling exponent, gap 2.4 eV", zener)
print("done: every assertion held")
```

It prints:

```
n-type 3C-SiC, rough parameters, lattice at 300 K
masses long., trans.: 0.68, 0.25 m_e; phonon 80 meV
intervalley coupling 5.0e+08 eV/cm; mass density 3.2 g/cm3
mu0, mu_t, mu_l: 700.0, 887.0, 326.1 cm2/Vs
energy relaxation time: 0.15 ps
low-field momentum relaxation time: 0.1261 ps
saturation speed along 111: 1.345e+07 cm/s
intervalley rate at 300 K to one other valley: 7.372e+10 1/s
lambda at 300 K (gamma = 1): 1.7
heating parameter 2 e tau mu0 E^2/(3 k T_L) at 20 kV/cm: 1.083
Example: 20 kV/cm along current, 22.5 deg from [100] in (001)
valley temperatures x, y, z: 427.0, 521.1, 532.6 K
valley populations x, y, z: 0.4158, 0.2972, 0.2870
conduction shares nu x, y, z: 0.4675, 0.2738, 0.2587
E_t/E_l: -0.05352
E_t: -1.07 kV/cm
angle of total field from current: -3.064 deg
transverse voltage across 10 um: 1.07 V
drift speed: 7.982e+06 cm/s
E_t/E_l, repopulation only: -0.03186
E_t/E_l, mobility only: -0.01816
E_l 2 kV/cm: E_t/E_l full -0.00154, leading law -0.00156
E_l 5 kV/cm: E_t/E_l full -0.00877, leading law -0.00978
E_l 10 kV/cm: E_t/E_l full -0.02672, leading law -0.03912
E_l 20 kV/cm: E_t/E_l full -0.05352, leading law -0.15647
E_l 30 kV/cm: E_t/E_l full -0.06388, leading law -0.35205
E_t/E_l at 10 deg, 20 kV/cm: -0.03119
E_t/E_l at 35 deg, 20 kV/cm: -0.03866
same angle 22.5 deg, <111> valleys, E_t/E_l: 0.02748
E along 100, 20 kV/cm, T x,y,z: 410.6, 532.1, 532.1 K
E along 111, 20 kV/cm, T x,y,z: 496.4, 496.4, 496.4 K
largest |E_t/E_l| along 100, 111, 110 below 1e-8: 1e-16
fixed dimensions, E along (1, 0, 0): T 1, Th 1, Td 1, O 1, Oh 1
fixed dimensions, E along (1, 1, 1): T 1, Th 1, Td 1, O 1, Oh 1
fixed dimensions, E along (1, 1, 0): T 3, Th 2, Td 2, O 1, Oh 1
smallest differential mobility up to 32 kV/cm: 83.98 cm2/Vs
111 stability factor, SiC at 20 kV/cm: 0.8927
Cold model: 40 K, mu_l/mu_t 0.1, E_l 9.92 kV/cm along 111
its stability factor -0.550, spontaneous E_t/E_l 1.060
Neglected effects at the example's numbers
E_t/E_l with energy carried between valleys: -0.05042
E_t/E_l with mobility as T^-1/2: -0.05408
E_t/E_l with mu_l/mu_t raised by 20 %: -0.03733
E_t/E_l with lattice at 450 K, mu0 as T_L^-1.5: -0.02635
largest drift energy / thermal energy: 0.1034
mass change 2 alpha <energy>, alpha 0.3/eV: 0.0413
degeneracy n/(3 N_c), n = 1e16 cm-3: 6.44e-04
lattice warming in a 10 ns pulse (2.2 J/cm3K): 1.163 K
surface layer of altered valley populations: 58.56 nm
field / rough breakdown field 1.5 MV/cm: 0.01335
band-to-band tunnelling exponent, gap 2.4 eV: 6340
done: every assertion held
```
